# Overlay from four biased grating cells when every signal carries the same offset

## Question

My overlay target has four cells. In each one a resist grating lies over a silicon grating of the same pitch $P$ = 600 nm. The resist grating is shifted on purpose by 0, $P/4$, $P/2$ and $3P/4$, and the unknown overlay $OV$ adds to each shift. For every cell I record the difference between the two first diffraction orders. Here is a made-up set of readings:

| Cell | Programmed shift (nm) | Reading (kilocounts) |
|---|---|---|
| 0 | 0 | 11.161 |
| 1 | 150 | 17.689 |
| 2 | 300 | 9.038 |
| 3 | 450 | 2.112 |

All four readings contain the same unknown constant. I assume independent noise with a standard deviation of 0.02 kilocounts per reading, and a third harmonic with an assumed 0.02 times the amplitude of the fundamental. How do I get the overlay, and what do the constant and the harmonics do to it?

## Answer

Subtract cells that are half a pitch apart, then take the angle of the two differences:

$$OV_m=\frac{P}{2\pi}\,\operatorname{atan2}(A_0-A_2,\;A_1-A_3).$$

The constant and all even harmonics drop out. A third harmonic leaves an error that oscillates four times per pitch. The six problems below build this up and end with your readings.

**Conventions.** The coordinate $x$ runs across the lines. Overlay is positive when the resist grating is displaced towards $+x$ relative to the silicon grating. The total displacement in cell $j$ is $u_j=OV+jP/4$, with $j=0,1,2,3$. I write $G=2\pi/P$ and $\theta=G\,OV$. The function $\operatorname{atan2}(y,x)$ is the angle of the point $(x,y)$, taken in $(-\pi,\pi]$. All cells share the same overlay, offset and harmonic amplitudes, and each is treated as an infinite grating.

---

### Problem 1: Why is the signal a sine?

Light polarised along the lines falls at normal incidence on two gratings with mirror-symmetric lines. Its wavelength is shorter than $P$, so both first orders leave into air.

(a) Let each grating diffract the light once. The resist grating contributes the amplitude $a>0$ to each first order, and the silicon grating contributes $b\,e^{i\beta}$ with $b>0$. Find $A=I_{-1}-I_{+1}$ for a displacement $u$.

(b) Without the single-diffraction premise, which Fourier terms can $A(u)$ contain?

**Solution.** (a) The field of order $m$ varies as $e^{imGx}$. Displacing a grating by $u$ replaces $x$ by $x-u$, which multiplies its contribution by $e^{-imGu}$. Hence

$$I_m=\left|a\,e^{-imGu}+b\,e^{i\beta}\right|^2=a^2+b^2+2ab\cos(\beta+mGu).$$

Subtracting the two orders gives

$$A=2ab\left[\cos(\beta-Gu)-\cos(\beta+Gu)\right]=4ab\sin\beta\,\sin(Gu).$$

This is $K\sin(Gu)$ with $K=4ab\sin\beta$. I take $0<\beta<\pi$, so that $K>0$.

(b) Reflect the stack in a plane through the centre of a silicon line. The silicon grating maps onto itself, the displacement $u$ becomes $-u$, and the two first orders trade places. Therefore $A(-u)=-A(u)$. A displacement by one pitch restores the stack, so $A(u+P)=A(u)$. A smooth function with both properties is a sine series.

Let the two detectors convert intensity to counts with the same factor, but have different dark readings. Their difference adds a constant $C$. With $K_1=K$, the recorded signal is

$$A(u)=C+\sum_{n\ge1}K_n\sin(nGu).$$

---

### Problem 2: Remove the offset

Keep the constant $C$ and the fundamental $K>0$. Find the overlay from the four readings. Over what range is the answer unique?

**Solution.** Each programmed step of $P/4$ advances the phase by $\pi/2$. The readings are

$$\begin{aligned}
A_0&=C+K\sin\theta, & A_1&=C+K\cos\theta,\\
A_2&=C-K\sin\theta, & A_3&=C-K\cos\theta.
\end{aligned}$$

Cells half a pitch apart have opposite sines and equal offsets. Half their differences are

$$\frac{A_0-A_2}{2}=K\sin\theta,\qquad \frac{A_1-A_3}{2}=K\cos\theta.$$

These are the vertical and horizontal coordinates of a point at radius $K$ and angle $\theta$. Doubling both coordinates does not change the angle. Thus

$$OV=\frac{P}{2\pi}\operatorname{atan2}(A_0-A_2,\;A_1-A_3).$$

A common gain factor multiplies both coordinates and leaves the angle alone, so neither $C$ nor $K$ has to be known.

The answer is unique for $-P/2<OV\le P/2$. Overlays that differ by a whole pitch give identical readings. The sign of $K$ matters too: with $K<0$ both coordinates would change sign, and the formula would return an overlay wrong by half a pitch.

There are four readings and three unknowns, $C$, $K$ and $\theta$. The spare relation is $A_0+A_2=A_1+A_3$, and the next problem shows what breaks it.

---

### Problem 3: Even harmonics

Now let the signal contain harmonics of every order.

(a) Show that the even ones do not affect the overlay formula.

(b) Where in the four readings do they appear?

**Solution.** (a) In cell $j$ the harmonic of order $n$ contributes

$$K_n\sin\!\left(n\theta+\frac{nj\pi}{2}\right).$$

Going from cell $j$ to cell $j+2$ adds $n\pi$ to the phase. For even $n$ this is a whole number of turns, so both cells receive the same contribution and the difference removes it. The argument also holds if an even harmonic has an additional phase of its own.

(b) Two other combinations retain the even harmonics. The first is the mean,

$$M=\frac{A_0+A_1+A_2+A_3}{4}=C+\sum_{n=4,8,\dots}K_n\sin n\theta.$$

Harmonics whose order is a multiple of four look the same in all cells, so they join the offset. Every other order sums to zero over the four equally spaced phases.

The second is the relation left over from Problem 2,

$$Q=A_0+A_2-A_1-A_3=4\sum_{n=2,6,\dots}K_n\sin n\theta.$$

Here the contributions alternate in sign from cell to cell. A nonzero $Q$ in noise-free readings therefore reveals even harmonics of the orders in this sum. They do not disturb the overlay estimate.

---

### Problem 4: The third harmonic

Let $K_3=rK$ with $|r|<1$, and let all other odd harmonics above the fundamental vanish.

(a) Find the error of the overlay formula, first in closed form and then to first order in $r$.

(b) Find its largest magnitude.

(c) What would a small fifth harmonic do?

**Solution.** (a) The third harmonic has the values $K_3\sin3\theta$, $-K_3\cos3\theta$, $-K_3\sin3\theta$ and $K_3\cos3\theta$ in cells 0 to 3. The differences become

$$\begin{aligned}
A_0-A_2&=2(K\sin\theta+K_3\sin3\theta),\\
A_1-A_3&=2(K\cos\theta-K_3\cos3\theta).
\end{aligned}$$

The signs of the two third-harmonic terms differ. Combine the differences into one complex number:

$$Z=(A_1-A_3)+i(A_0-A_2),\qquad \frac{Z}{2}=K\left(e^{i\theta}-r\,e^{-3i\theta}\right)=K\,e^{i\theta}\left(1-r\,e^{-4i\theta}\right).$$

The formula returns the angle of $Z$, which is $\theta+\delta$ up to whole turns. The error angle $\delta$ is that of the last bracket, whose real part is positive:

$$\delta(\theta)=\arctan\frac{r\sin4\theta}{1-r\cos4\theta}=\sum_{k\ge1}\frac{r^k}{k}\sin4k\theta.$$

The series follows from the expansion of $\ln(1-z)$ with $z=re^{-4i\theta}$. Its first term gives

$$OV_m-OV\simeq\frac{P}{2\pi}\,\frac{K_3}{K}\,\sin\frac{8\pi\,OV}{P}.$$

The omitted terms add up to at most $r^2/[2(1-|r|)]$ in angle, because each coefficient $1/k$ with $k\ge2$ is at most $1/2$.

(b) As $\theta$ varies, the bracket moves on a circle of radius $|r|$ around the point 1. The line from the origin with the steepest angle touches this circle, so

$$|\delta|_{\max}=\arcsin|r|.$$

The contact points satisfy $\cos4\theta=r$. The error vanishes at every multiple of $P/8$.

(c) A fifth harmonic contributes $K_5e^{5i\theta}$ to $Z/2$. To first order its error angle is $(K_5/K)\sin4\theta$. It has the same dependence on overlay as the third-harmonic error, and the two amplitudes add as $(K_3+K_5)/K$.

---

### Problem 5: Correction and noise

(a) Suppose $r=K_3/K$ is known. When can the true overlay be recovered uniquely, modulo one pitch, from the measured angle $\theta_m=\theta+\delta(\theta)$?

(b) Each reading has independent noise of standard deviation $\sigma$. Find the resulting noise of the overlay to first order in $\sigma$, before and after the correction.

**Solution.** (a) Differentiating the measured angle gives the slope

$$s(\theta)=\frac{d\theta_m}{d\theta}=1+\frac{4(r\cos4\theta-r^2)}{1-2r\cos4\theta+r^2}.$$

With $w=re^{-4i\theta}$ this equals $1+4\,\mathrm{Re}[w/(1-w)]$. On the circle $|w|=|r|$ its smallest value occurs at $w=-|r|$:

$$s_{\min}=1-\frac{4|r|}{1+|r|}=\frac{1-3|r|}{1+|r|}.$$

For $|r|<1/3$ the slope is positive everywhere. The measured angle then rises steadily with the true one, and $\theta+\delta(\theta)=\theta_m$ has one solution per turn.

The four readings cannot supply $r$ themselves. The overlay formula uses $Z$, which has one modulus and one angle, while $K$, $r$ and $\theta$ are three unknowns. The other combinations, $M$ and $Q$, contain no odd harmonics. The ratio $r$ is therefore a separate input.

(b) The two differences come from separate pairs of cells. They are uncorrelated, and each has variance $2\sigma^2$. The noise component perpendicular to $Z$ has this variance as well, and it turns the angle by its size divided by $|Z|$. Hence

$$\sigma_m=\frac{P}{2\pi}\,\frac{\sqrt2\,\sigma}{|Z|}.$$

For a pure fundamental $|Z|/2=K$, so this noise is the same at every overlay. The correction divides a small change of the measured angle by the slope, which gives $\sigma_{OV}=\sigma_m/s(\theta)$ when $r$ is held fixed.

---

### Problem 6: The resist-over-silicon target

Apply these results to the readings in the question. Take $K_3/K$ = 0.02, as assumed there. Let the second harmonic be the sole even one, and let no odd harmonic above the third be present.

**Solution.**

**Step 1: the differences.**

- $A_0-A_2$ = 2.123 kilocounts
- $A_1-A_3$ = 15.577 kilocounts

The second difference is positive, so $\operatorname{atan2}$ equals the arctangent of their ratio. The measured angle is 0.1355 rad, and

$OV_m$ = 12.94 nm.

**Step 2: what was rejected.** The mean of the readings gives the common offset, $C$ = 10.00 kilocounts. If it were ignored, and the angle were taken from $A_0$ and $A_1$ directly, the result would be 53.8 nm.

**Step 3: the third harmonic.** Solving $\theta+\delta(\theta)=\theta_m$ numerically gives the corrected overlay

$OV$ = 12.00 nm.

The correction removes an error of 0.936 nm. At this overlay the first-order formula predicts 0.920 nm. Their difference lies within the bound from Problem 4, which is 0.019 nm here.

**Step 4: the amplitudes.** The modulus of $Z$ and the corrected angle give

$$K=\frac{|Z|}{2\sqrt{1-2r\cos4\theta+r^2}},\qquad K_2=\frac{Q}{4\sin2\theta}.$$

The values are $K$ = 8.00 kilocounts and $K_2$ = 0.40 kilocounts. Putting $C$, $K$, $K_2$, $K_3$ and the corrected overlay back into the signal model reproduces all four readings.

**Step 5: the noise.** With the assumed 0.02 kilocounts per reading, the standard deviation is 0.17 nm before the correction and 0.16 nm after it. The third-harmonic error in this model exceeds both.

**Step 6: other overlays on the same target.** For the same harmonic ratio, the error can reach 1.91 nm in magnitude. The first positive overlay at which it does so is 37.0 nm. It vanishes at multiples of 75 nm.

For these readings the model gives an overlay of **12.00 nm**, with the resist displaced towards $+x$ and a noise of 0.16 nm. The offset needed no separate measurement. The third-harmonic correction rests on the assumed ratio $K_3/K$.